# Why Initial Sticking Through a Physisorbed State Falls on Heating: test program

```python
"""Initial sticking through a physisorbed state.

Result under test:
    S0 = alpha / (1 + (nu_d/nu_c) exp(-(E_d - E_c)/(k_B T)))
    k_B T^2 d ln S0/dT = -(1 - S0/alpha) (E_d - E_c)
so S0 falls on heating if E_d > E_c (constant alpha, nu_d, nu_c).
alpha: trapping probability; E_d, E_c: barriers to desorption and to
chemisorption from the physisorbed state (eV); nu_d, nu_c: prefactors (1/s);
T: surface temperature (K). If nu_d/nu_c varies as T^n, the difference
E_d - E_c in the slope is replaced by E_d - E_c + n k_B T.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

KB = const.k / const.e  # eV/K
E_D, E_C = 0.40, 0.28
NU_D, NU_C = 1e13, 1e12
ALPHA = 1.0
T_GAS = 300.0
T_COLD, T_HOT = 300.0, 700.0


def rates(T, e_d=E_D, e_c=E_C, nu_d=NU_D, nu_c=NU_C, n=0.0):
    k_c = nu_c * np.exp(-e_c / (KB * T))
    k_d = nu_d * (T / 300.0) ** n * np.exp(-e_d / (KB * T))
    return k_c, k_d


def sticking_master(k_c, k_d, alpha=ALPHA):
    """Propagate (physisorbed, chemisorbed, gas) until the first is empty."""
    generator = np.array([[-(k_c + k_d), 0, 0], [k_c, 0, 0], [k_d, 0, 0]])
    start = np.array([alpha, 0.0, 1.0 - alpha])
    return (expm(generator * (50.0 / max(k_c, k_d))) @ start)[1]


def sticking_formula(T, e_d, e_c, nu_d, nu_c, alpha):
    return alpha / (1 + nu_d / nu_c * np.exp(-(e_d - e_c) / (KB * T)))


def apparent_energy(sticking_of_T, T, h=0.1):
    """k_B T^2 d ln S/dT by a central difference, in eV."""
    up, down = sticking_of_T(T + h), sticking_of_T(T - h)
    return KB * T**2 * (np.log(up) - np.log(down)) / (2 * h)


# Closed form against the master equation and a steadily driven population.
cases = [(0.40, 0.28, 1e13, 1e12), (0.28, 0.40, 1e13, 1e12),
         (0.35, 0.35, 2e13, 1e13), (0.50, 0.30, 1e12, 1e13)]
for case in cases:
    for T in (250.0, 450.0, 800.0):
        k_c, k_d = rates(T, *case)
        expected = sticking_formula(T, *case, 0.7)
        assert np.isclose(sticking_master(k_c, k_d, 0.7), expected, rtol=1e-9)

for T in (T_COLD, T_HOT):
    k_c, k_d = rates(T)
    ratio = k_c / k_d
    driven = solve_ivp(lambda t, y: 0.7 - (1 + ratio) * y,
                       (0, 40 / (1 + ratio)), [0.0], method="Radau",
                       rtol=1e-9, atol=1e-12)
    expected = sticking_formula(T, E_D, E_C, NU_D, NU_C, 0.7)
    assert np.isclose(ratio * driven.y[0, -1], expected, rtol=1e-6)


def sticking_ring(k_c_sites, k_d, hop):
    """Mean chemisorption probability for hopping on a ring of sites."""
    size = len(k_c_sites)
    matrix = np.diag(k_c_sites + k_d + 2 * hop)
    for i in range(size):
        matrix[i, (i + 1) % size] -= hop
        matrix[i, (i - 1) % size] -= hop
    return np.linalg.solve(matrix, k_c_sites).mean()


# Hopping is irrelevant on equal sites, but not on unequal ones.
k_c, k_d = rates(500.0)
equal = np.full(6, k_c)
unequal = np.array([6 * k_c, 0, 0, 0, 0, 0])
for hop in (0.01 * k_d, 100 * k_d):
    assert np.isclose(sticking_ring(equal, k_d, hop),
                      sticking_master(k_c, k_d), rtol=1e-9)
assert (sticking_ring(unequal, k_d, 100 * k_d)
        > 1.5 * sticking_ring(unequal, k_d, 0.01 * k_d))

# Slope and its sign, including a power-law prefactor ratio.
for case in cases:
    for n in (-1.0, 0.0, 1.0):
        for T in (300.0, 500.0, 700.0):
            def s_of_T(t):
                return sticking_master(*rates(t, *case, n), 0.7)
            numeric = apparent_energy(s_of_T, T)
            gap = case[0] - case[1] + n * KB * T
            predicted = -(1 - s_of_T(T) / 0.7) * gap
            assert np.isclose(numeric, predicted, rtol=1e-4, atol=1e-8)
    curve = np.array([sticking_master(*rates(t, *case))
                      for t in np.linspace(200, 1500, 40)])
    if case[0] > case[1]:
        assert np.all(np.diff(curve) < 0)
    elif case[0] < case[1]:
        assert np.all(np.diff(curve) > 0)
    else:
        assert np.ptp(curve) < 1e-10

# Slope as chemisorption barrier minus the exit-weighted mean barrier.
k_c, k_d = rates(500.0)
mean_barrier = (k_c * E_C + k_d * E_D) / (k_c + k_d)
assert np.isclose(apparent_energy(lambda t: sticking_master(*rates(t)), 500.0),
                  E_C - mean_barrier, rtol=1e-4)

# A trapping probability that varies with T adds its own logarithmic slope.
def s_with_varying_trapping(t):
    return sticking_master(*rates(t), 0.9 / (1 + (t / 2000) ** 2))


extra = -KB * 500.0**2 * (2 * 500.0 / 2000**2) / (1 + (500.0 / 2000) ** 2)
assert np.isclose(apparent_energy(s_with_varying_trapping, 500.0),
                  E_C - mean_barrier + extra, rtol=1e-4)

# Cold and hot limits, half-way temperature, barrier difference from data.
assert np.isclose(sticking_master(*rates(50.0), 0.7), 0.7, rtol=1e-6)
hot_limit = ALPHA / (1 + NU_D / NU_C)
assert np.isclose(sticking_master(*rates(1e8)), hot_limit, rtol=1e-4)
T_half = (E_D - E_C) / (KB * np.log(NU_D / NU_C))
root = brentq(lambda t: sticking_master(*rates(t)) - ALPHA / 2, 300, 1200)
assert np.isclose(root, T_half, rtol=1e-7)
s_cold = sticking_master(*rates(T_COLD))
s_hot = sticking_master(*rates(T_HOT))
recovered = KB * (np.log(ALPHA / s_hot - 1) - np.log(ALPHA / s_cold - 1)) / (
    1 / T_COLD - 1 / T_HOT)
assert np.isclose(recovered, E_D - E_C, rtol=1e-7)

# Heat one exit at a time.
kc_cold, kd_cold = rates(T_COLD)
kc_hot, kd_hot = rates(T_HOT)
only_chem = sticking_master(kc_hot, kd_cold)
only_des = sticking_master(kc_cold, kd_hot)
assert only_des < s_hot < s_cold < only_chem
tau_cold, tau_hot = 1 / (kc_cold + kd_cold), 1 / (kc_hot + kd_hot)
assert np.isclose((kc_hot / kc_cold) * (tau_hot / tau_cold), s_hot / s_cold)

# Minimum of sticking when the prefactor ratio varies as 1/T.
T_min = (E_D - E_C) / KB
found = minimize_scalar(lambda t: sticking_master(*rates(t, n=-1.0)),
                        bounds=(600, 3000), method="bounded",
                        options={"xatol": 1e-3})
assert abs(found.x - T_min) < 1.0

# Neglected effects: trapping in a hard-cube collision model.
MASS = (2 * 28.085 + 6 * 1.008) * const.atomic_mass  # disilane, kg
CUBE = 3 * 28.085 * const.atomic_mass  # three silicon atoms, kg


def hard_cube_trapping(T):
    """One elastic hit on a thermal cube; trapped if too slow to escape."""
    well = E_D * const.e
    energy = ((np.arange(400) + 0.5) * 0.05)[:, None]  # normal, in k_B T_gas
    u = np.sqrt(2 * (energy * const.k * T_GAS + well) / MASS)
    spread = np.sqrt(const.k * T / CUBE)
    w = np.linspace(-6, 6, 2401)[None, :] * spread
    out = ((CUBE - MASS) * u + 2 * CUBE * w) / (CUBE + MASS)
    cube_after = w - MASS * (u + out) / CUBE
    assert np.allclose(MASS * u**2 + CUBE * w**2,
                       MASS * out**2 + CUBE * cube_after**2)
    weight = np.exp(-energy - w**2 / (2 * spread**2)) * np.maximum(u + w, 0)
    return weight[out < np.sqrt(2 * well / MASS)].sum() / weight.sum()


trap_cold, trap_hot = hard_cube_trapping(T_COLD), hard_cube_trapping(T_HOT)
assert trap_hot / trap_cold > s_hot / s_cold

# Neglected effects: tunnelling, thermalisation, coverage, return.
WAVENUMBER = 1000.0  # barrier frequency of a hydrogen transfer, 1/cm
RELAX = 3e-12  # energy relaxation time, s
PRESSURE_TORR = 1e-6
SITES = 6.8e14  # surface atoms per cm2
E_RETURN = 2.0  # barrier out of the chemisorbed state, eV


def wigner(T):
    x = const.h * const.c * 100 * WAVENUMBER / (const.k * T)
    return 1 + x**2 / 24


tunnel_cold = sticking_master(kc_cold * wigner(T_COLD), kd_cold)
tunnel_hot = sticking_master(kc_hot * wigner(T_HOT), kd_hot)
early_exit = 1 - np.exp(-RELAX / tau_hot)
flux = PRESSURE_TORR * const.torr / np.sqrt(
    2 * np.pi * MASS * const.k * T_GAS) * 1e-4  # 1/(cm2 s)
crowding = ALPHA * flux * tau_cold / SITES
time_percent = 0.01 * SITES / (flux * s_hot)
return_part = NU_D * np.exp(-E_RETURN / (KB * T_HOT)) * time_percent
assert crowding < 1e-3 and return_part < 0.05

print(f"desorption barrier E_d = {E_D:.2f} eV")
print(f"chemisorption barrier E_c = {E_C:.2f} eV")
print(f"barrier difference E_d - E_c = {E_D - E_C:.2f} eV")
print(f"prefactors nu_d, nu_c = {NU_D:.0e}, {NU_C:.0e} 1/s")
print(f"trapping probability alpha = {ALPHA:.1f}; gas at {T_GAS:.0f} K")
print("T (K) | k_B T (eV) | k_c (1/s) | k_d (1/s) | residence time (s)")
for T in (300.0, 400.0, 500.0, 600.0, 700.0):
    k_c, k_d = rates(T)
    print(f"{T:.0f} | {KB*T:.5f} | {k_c:.3e} | {k_d:.3e} | {1/(k_c+k_d):.3e}")
print("T (K) | k_d/k_c | S0 | apparent activation energy (eV)")
for T in (300.0, 400.0, 500.0, 600.0, 700.0):
    k_c, k_d = rates(T)
    slope = apparent_energy(lambda t: sticking_master(*rates(t)), T)
    print(f"{T:.0f} | {k_d/k_c:.4f} | {sticking_master(k_c, k_d):.4f}"
          f" | {slope:.4f}")
print("Changes from 300 K to 700 K:")
print(f"k_c rises by factor {kc_hot/kc_cold:.1f}")
print(f"k_d rises by factor {kd_hot/kd_cold:.1f}")
print(f"residence time falls by factor {tau_cold/tau_hot:.1f}")
print(f"S0 is multiplied by {s_hot/s_cold:.4f}")
print(f"S0 with only chemisorption heated to 700 K = {only_chem:.5f}")
print(f"S0 with only desorption heated to 700 K = {only_des:.5f}")
print(f"half-way temperature = {root:.1f} K")
print(f"hot limit of S0 = {hot_limit:.4f}")
print(f"E_d - E_c recovered from S0 at 300 and 700 K = {recovered:.4f} eV")
for T in (T_COLD, T_HOT):
    swapped = sticking_master(*rates(T, E_C, E_D))
    print(f"barriers exchanged: S0 at {T:.0f} K = {swapped:.5f}")
print("Neglected effects:")
for n in (-1.0, 1.0):
    changed = sticking_master(*rates(T_HOT, n=n))
    print(f"nu_d/nu_c as T^{n:+.0f}, fixed at 300 K: S0(700 K) = {changed:.4f}")
print(f"minimum of S0 for T^-1 prefactor ratio at {found.x:.0f} K")
print(f"slope reversal for T^-2 prefactor ratio at {T_min/2:.0f} K")
print(f"masses: molecule {MASS/const.atomic_mass:.1f} u,"
      f" cube {CUBE/const.atomic_mass:.1f} u")
print(f"hard-cube trapping at 300, 700 K = {trap_cold:.5f}, {trap_hot:.5f}")
print(f"tunnelling wavenumber = {WAVENUMBER:.0f} 1/cm; Wigner factors at"
      f" 300, 700 K = {wigner(T_COLD):.2f}, {wigner(T_HOT):.2f}")
print(f"S0 with tunnelling, 300, 700 K = {tunnel_cold:.4f}, {tunnel_hot:.4f}")
print(f"relaxation time = {RELAX*1e12:.0f} ps; residence time at 700 K"
      f" = {tau_hot*1e12:.1f} ps")
print(f"fraction leaving before relaxation at 700 K = {early_exit:.3f}")
print(f"pressure = {PRESSURE_TORR:.0e} Torr; flux = {flux:.3e} 1/(cm2 s)")
print(f"site density = {SITES:.1e} 1/cm2")
print(f"physisorbed molecules per site at 300 K = {crowding:.2e}")
print(f"time to chemisorb on 1% of sites at 700 K = {time_percent:.4f} s")
print(f"return barrier = {E_RETURN:.1f} eV; fraction returning in that time"
      f" at 700 K, upper bound = {return_part:.2e}")
print("verified")
```

Printed output:

```
desorption barrier E_d = 0.40 eV
chemisorption barrier E_c = 0.28 eV
barrier difference E_d - E_c = 0.12 eV
prefactors nu_d, nu_c = 1e+13, 1e+12 1/s
trapping probability alpha = 1.0; gas at 300 K
T (K) | k_B T (eV) | k_c (1/s) | k_d (1/s) | residence time (s)
300 | 0.02585 | 1.978e+07 | 1.907e+06 | 4.611e-08
400 | 0.03447 | 2.966e+08 | 9.125e+07 | 2.578e-09
500 | 0.04309 | 1.506e+09 | 9.293e+08 | 4.107e-10
600 | 0.05170 | 4.447e+09 | 4.367e+09 | 1.135e-10
700 | 0.06032 | 9.640e+09 | 1.319e+10 | 4.381e-11
T (K) | k_d/k_c | S0 | apparent activation energy (eV)
300 | 0.0964 | 0.9121 | -0.0106
400 | 0.3077 | 0.7647 | -0.0282
500 | 0.6172 | 0.6183 | -0.0458
600 | 0.9818 | 0.5046 | -0.0595
700 | 1.3678 | 0.4223 | -0.0693
Changes from 300 K to 700 K:
k_c rises by factor 487.4
k_d rises by factor 6915.6
residence time falls by factor 1052.6
S0 is multiplied by 0.4630
S0 with only chemisorption heated to 700 K = 0.99980
S0 with only desorption heated to 700 K = 0.00150
half-way temperature = 604.8 K
hot limit of S0 = 0.0909
E_d - E_c recovered from S0 at 300 and 700 K = 0.1200 eV
barriers exchanged: S0 at 300 K = 0.00096
barriers exchanged: S0 at 700 K = 0.01349
Neglected effects:
nu_d/nu_c as T^-1, fixed at 300 K: S0(700 K) = 0.6304
nu_d/nu_c as T^+1, fixed at 300 K: S0(700 K) = 0.2386
minimum of S0 for T^-1 prefactor ratio at 1393 K
slope reversal for T^-2 prefactor ratio at 696 K
masses: molecule 62.2 u, cube 84.3 u
hard-cube trapping at 300, 700 K = 1.00000, 0.99835
tunnelling wavenumber = 1000 1/cm; Wigner factors at 300, 700 K = 1.96, 1.18
S0 with tunnelling, 300, 700 K = 0.9531, 0.4623
relaxation time = 3 ps; residence time at 700 K = 43.8 ps
fraction leaving before relaxation at 700 K = 0.066
pressure = 1e-06 Torr; flux = 2.571e+14 1/(cm2 s)
site density = 6.8e+14 1/cm2
physisorbed molecules per site at 300 K = 1.74e-08
time to chemisorb on 1% of sites at 700 K = 0.0626 s
return barrier = 2.0 eV; fraction returning in that time at 700 K, upper bound = 2.50e-03
verified
```
